# Negative Cross-Correlations in the Anyon Collider from Time-Domain Braiding: a numerical check

```python
"""Anyon collider: negative output correlation from time-domain braiding.

Result under test, for nu = 1/m (m = 3, 5, ...), balanced dilute beams of
point-like pulses (pulses of finite width can reverse the sign at T > 0):
  S34 = C * [ (z + tan(pi nu)/pi) * Delta(z) - 1 ] < 0,  C > 0,
  Delta(z) = digamma(1-nu+z) - digamma(nu+z),
  z = r_plus * (1-cos(2 pi nu)) / (2 pi theta),  theta = kB*T/hbar.
r_plus: total arrival rate; S34: two-sided zero-frequency correlation of the
two output currents. P = S34 / (e* I_plus dI_T/dI_minus), e* = nu*e.
Free fermions have trivial braiding phase 2 pi. Their balanced S34 is zero for
stationary inputs and for pulses at T = 0; pulses of finite width at T > 0
leave a positive S34, which vanishes in the short-pulse limit.
Dimensionless work uses theta = 1 and unit tunnelling strength.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import beta, digamma, polygamma
from scipy.stats import poisson

GL_X, GL_W = np.polynomial.legendre.leggauss(400)


def time_nodes(nu, t_max=30.0):
    """Quadrature in t = x**(1/nu), which removes the t**(-2 nu) singularity."""
    top = t_max**nu
    x = 0.5 * top * (GL_X + 1)
    t = x**(1 / nu)
    return t, 0.5 * top * GL_W * x**(1 / nu - 1) / nu


def kernel(t, nu):
    return (np.pi / np.sinh(np.pi * t))**(2 * nu)


def rate(r_u, r_d, bias, nu, direction):
    """Tunnelling rate u->d (direction=+1) or d->u (-1), from the time integral."""
    t, w = time_nodes(nu)
    phase = np.exp(2j * np.pi * nu * direction)
    log_chi = t * (r_u * (phase - 1) + r_d * (np.conj(phase) - 1)
                   + 1j * direction * bias)
    return 2 * np.sum(w * kernel(t, nu)
                      * np.real(np.exp(-1j * np.pi * nu + log_chi)))


def noise_from_rates(r_each, nu):
    """S_TT, thermal term and injection term by differentiating the rates."""
    def net(r_u, r_d, bias):
        return rate(r_u, r_d, bias, nu, 1) - rate(r_u, r_d, bias, nu, -1)
    s_tt = rate(r_each, r_each, 0, nu, 1) + rate(r_each, r_each, 0, nu, -1)
    h = 1e-3
    thermal = 2 * (net(r_each, r_each, h) - net(r_each, r_each, -h)) / (2 * h)
    up, dn = r_each * (1 + h), r_each * (1 - h)
    inject = (net(up, r_each, 0) - net(dn, r_each, 0)) / (2 * h)
    inject -= (net(r_each, up, 0) - net(r_each, dn, 0)) / (2 * h)
    return s_tt, thermal, inject


def delta_psi(z, nu):
    return digamma(1 - nu + z) - digamma(nu + z)


def noise_closed(r_plus, nu):
    """The same three terms from the closed formula."""
    z = r_plus * (1 - np.cos(2 * np.pi * nu)) / (2 * np.pi)
    laplace = (2 * np.pi)**(2 * nu - 1) * beta(nu + z, 1 - 2 * nu)
    s_tt = 4 * np.cos(np.pi * nu) * laplace
    d = delta_psi(z, nu)
    return s_tt, s_tt * np.tan(np.pi * nu) / np.pi * d, s_tt * z * d


def fano(terms):
    return (-terms[0] + terms[1] + terms[2]) / terms[2]


def kink_integral(t, width, nu):
    """J(t) = integral over arrival time of exp(i*phase difference) - 1."""
    T = np.atleast_1d(t)[:, None] / width
    y_out = 0.5 * np.arcsinh(1e6 * (1 + T))
    y = y_out * (GL_X + 1)
    x = np.sinh(y)
    a = 2 * nu * np.arctan2(T, 1 + x * (T + x))
    outer = np.sum(y_out * GL_W * np.cosh(y) * np.expm1(1j * a), axis=1)
    y_in = 0.5 * np.arcsinh(T / 2)
    y = y_in * (GL_X + 1)
    x = np.sinh(y)
    a = 2 * nu * (np.arctan(T - x) + np.arctan(x))
    inner = np.sum(y_in * GL_W * np.cosh(y) * np.expm1(1j * a), axis=1)
    return 2 * width * (outer + inner)


def s34_finite_width(r_plus, width, nu):
    t, w = time_nodes(nu)
    J = kink_integral(t, width, nu)
    bracket = (-np.cos(np.pi * nu)
               + np.sin(np.pi * nu) * (2 * t + r_plus * J.imag))
    return 4 * np.sum(w * kernel(t, nu) * np.exp(r_plus * J.real) * bracket)


# Phase of one charge-e* pulse, from the equivalent voltage pulse in SI units.
nu = 1 / 3
e_star = nu * const.e
charge_shape = quad(lambda s: 1 / (np.pi * (1 + s * s)), -np.inf, np.inf)[0]
volt_area = e_star * charge_shape * const.h / (nu * const.e**2)
braid_phase = e_star * volt_area / const.hbar
assert abs(braid_phase - 2 * np.pi * nu) < 1e-7

# Poisson average and number covariance by explicit sums.
mean = 1.7
n = np.arange(80)
prob = poisson.pmf(n, mean)
f = np.exp(1j * braid_phase * n)
avg = np.sum(prob * f)
cov = np.sum(prob * n * f) - mean * avg
avg_formula = np.exp(mean * (np.exp(2j * np.pi * nu) - 1))
assert abs(avg - avg_formula) < 1e-7
step = 1e-4
slope = (np.sum(poisson.pmf(n, mean + step) * f)
         - np.sum(poisson.pmf(n, mean - step) * f)) / (2 * step)
assert abs(cov - mean * slope) < 1e-7

# Detailed balance, closed formula, and sign at several fillings and rates.
for filling in (1 / 3, 1 / 5):
    ratio = rate(0, 0, 0.8, filling, 1) / rate(0, 0, 0.8, filling, -1)
    assert abs(ratio / np.exp(0.8) - 1) < 1e-7
    for r_each in (0.05, 0.5, 5.0):
        numeric = np.array(noise_from_rates(r_each, filling))
        closed = np.array(noise_closed(2 * r_each, filling))
        assert np.allclose(numeric, closed, rtol=2e-5)
        assert -numeric[0] + numeric[1] + numeric[2] < 0
    no_beam = noise_closed(0.0, filling)
    assert abs(no_beam[1] / no_beam[0] - 1) < 1e-12

# Ingredients of the proof that the point-like-pulse formula is negative at
# every temperature.
for filling in (1 / 3, 1 / 5, 1 / 7):
    def h_fun(t, q=filling):
        return (np.exp(-q * t) * np.expm1(-(1 - 2 * q) * t) / np.expm1(-t))
    tt = np.linspace(0.01, 30, 300)[:, None]
    ss = tt * np.linspace(0.01, 0.99, 99)[None, :]
    product = h_fun(ss) * h_fun(tt - ss)
    assert np.all(product < h_fun(tt))
    assert np.all(product <= h_fun(tt / 2)**2 * (1 + 1e-12))
    for z in (0.0, 0.4, 3.0):
        val = quad(lambda t: np.exp(-z * t) * h_fun(t), 1e-12, 300, limit=300)[0]
        assert abs(val - delta_psi(z, filling)) < 1e-6
    scan = np.logspace(-3, 3, 200)
    offset = np.tan(np.pi * filling) / np.pi
    assert np.all((scan + offset) * delta_psi(scan, filling) < 1)

# Cold and hot limits of P against direct time-domain rates.
P_cold = -2 * nu / (1 - 2 * nu)
trigamma_diff = polygamma(1, nu) - polygamma(1, 1 - nu)
P_hot = 1 - np.tan(np.pi * nu)**2 * trigamma_diff / np.pi**2
assert abs(fano(noise_from_rates(1000.0, nu)) - P_cold) < 5e-3
assert abs(fano(noise_from_rates(1e-3, nu)) - P_hot) < 1e-2

# Short-pulse limit: finite-width result approaches the point-like formula.
point = noise_closed(0.2, nu)
point_s34 = -point[0] + point[1] + point[2]
errors = [abs(s34_finite_width(0.2, b, nu) / point_s34 - 1)
          for b in (1e-4, 1e-5, 1e-6)]
assert errors[0] > errors[1] > errors[2] and errors[2] < 2e-3

# Fermion pulses: J saturates, and at T = 0 tunnelling is direct and one-way.
t_test = np.array([0.1, 1.0, 10.0, 1000.0])
J_fermion = kink_integral(t_test, 1.0, 1.0)
J_exact = 4j * np.pi * t_test / (2 - 1j * t_test)
assert np.allclose(J_fermion, J_exact, rtol=1e-4)
J_anyon = kink_integral(t_test, 1.0, nu)
cutoff = 0.05
y_top = np.arcsinh(1e6 / cutoff)
y = 0.5 * y_top * (GL_X + 1)
t = cutoff * np.sinh(y)
jac = 0.5 * y_top * GL_W * cutoff * np.cosh(y)


def fermion_rate(width, direction):
    J = kink_integral(t, width, 1.0)
    J = J if direction > 0 else np.conj(J)
    return 2 * np.sum(jac * np.real(J / (cutoff + 1j * t)**2))


for width in (1.0, 5.0, 20.0):
    expected = 16 * np.pi**2 * width**2 / (cutoff + 2 * width)**2
    assert abs(fermion_rate(width, 1) / expected - 1) < 2e-3
    assert abs(fermion_rate(width, -1)) < 2e-3 * expected
direct_forward = fermion_rate(20.0, 1) / (4 * np.pi**2)
direct_back = fermion_rate(20.0, -1) / (4 * np.pi**2)

# Free fermions in explicit two-mode Fock space, one energy mode per input.
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
c_u = np.kron(lower, np.eye(2))
c_d = np.kron(np.diag([1.0, -1.0]), lower)


def fermion_covariance(f_u, f_d, D):
    rho = np.kron(np.diag([1 - f_u, f_u]), np.diag([1 - f_d, f_d]))
    c3 = np.sqrt(1 - D) * c_u + np.sqrt(D) * c_d
    c4 = -np.sqrt(D) * c_u + np.sqrt(1 - D) * c_d
    n3, n4 = c3.T @ c3, c4.T @ c4
    return np.trace(rho @ n3 @ n4) - np.trace(rho @ n3) * np.trace(rho @ n4)


for f_u, f_d, D in ((0.1, 0.1, 0.2), (0.1, 0.0, 0.2), (0.7, 0.3, 0.45)):
    expected = -D * (1 - D) * (f_u - f_d)**2
    assert abs(fermion_covariance(f_u, f_d, D) - expected) < 1e-13

# Worked example in SI units.
temperature, current_each, dense_transmission = 0.010, 5e-12, 0.02
theta = const.k * temperature / const.hbar
I_plus = 2 * current_each
r_plus = I_plus / e_star
kappa = r_plus * (1 - np.cos(2 * np.pi * nu))
G_T = dense_transmission * nu * const.e**2 / const.h
equilibrium = noise_closed(0.0, nu)
strength = dense_transmission / (2 * np.pi * nu * equilibrium[1] / 2)
unit = e_star**2 * theta * strength
terms = noise_closed(r_plus / theta, nu)
S_TT, S_thermal, S_inject = (unit * term for term in terms)
S34 = S_TT * (-1) + S_thermal + S_inject
dilute_response = S_inject / (e_star * I_plus)
johnson = 2 * const.k * temperature * G_T
assert abs(unit * equilibrium[0] / johnson - 1) < 1e-10
assert S34 < 0

print(f"filling nu: {nu:.6f}")
print(f"quasiparticle charge: {e_star:.5e} C")
print(f"braiding phase per anyon: {braid_phase:.6f} rad")
print(f"temperature: {temperature * 1e3:.1f} mK")
print(f"current per input: {current_each * 1e12:.1f} pA")
print(f"thermal rate kT/hbar: {theta:.4e} 1/s")
print(f"total arrival rate: {r_plus:.4e} 1/s")
print(f"braiding decay rate kappa: {kappa:.4e} 1/s")
print(f"kappa/(2 pi theta): {kappa / (2 * np.pi * theta):.5f}")
print(f"QPC conductance / (nu e^2/h): {dense_transmission:.3f}")
print(f"QPC tunnelling conductance: {G_T:.4e} S")
print(f"dI_T/dI_minus, dilute beams: {dilute_response:.5f}")
print(f"equilibrium tunnelling noise: {johnson:.4e} A^2/Hz")
print(f"tunnelling noise S_TT: {S_TT:.4e} A^2/Hz")
print(f"thermal cross term: {S_thermal:.4e} A^2/Hz")
print(f"injection cross term: {S_inject:.4e} A^2/Hz")
print(f"output correlation S34: {S34:.4e} A^2/Hz")
print(f"P in the example: {S34 / S_inject:.4f}")
print(f"P limit kT << hbar r: {P_cold:.4f}")
print(f"P limit kT >> hbar r: {P_hot:.4f}")
for total in (1e-12, 1e-11, 1e-10, 1e-9):
    p_val = fano(noise_closed(total / e_star / theta, nu))
    print(f"P at total current {total * 1e12:.0f} pA: {p_val:.4f}")
point_value = -terms[0] + terms[1] + terms[2]
for width in (1e-11, 1e-12, 1e-13):
    finite = s34_finite_width(r_plus / theta, width * theta, nu)
    print(f"S34(width)/S34(0), {width * 1e12:.1f} ps: {finite / point_value:.4f}")
print(f"anyon |J|/w at t=10w: {abs(J_anyon[2]):.3f}")
print(f"anyon |J|/w at t=1000w: {abs(J_anyon[3]):.3f}")
print(f"fermion |J|/w at t=10w: {abs(J_fermion[2]):.3f}")
print(f"fermion |J|/w at t=1000w: {abs(J_fermion[3]):.3f}")
print(f"fermion forward rate / direct value: {direct_forward:.4f}")
print(f"fermion backward rate / direct value: {abs(direct_back):.4f}")
balanced = abs(fermion_covariance(0.1, 0.1, 0.2))
print(f"fermion |covariance|, f=0.1,0.1, D=0.2: {balanced:.6f}")
print(f"fermion covariance, f=0.1,0, D=0.2: {fermion_covariance(0.1, 0, 0.2):.6f}")
print("checks complete")
```

Running it gives:

```
filling nu: 0.333333
quasiparticle charge: 5.34059e-20 C
braiding phase per anyon: 2.094395 rad
temperature: 10.0 mK
current per input: 5.0 pA
thermal rate kT/hbar: 1.3092e+09 1/s
total arrival rate: 1.8725e+08 1/s
braiding decay rate kappa: 2.8087e+08 1/s
kappa/(2 pi theta): 0.03414
QPC conductance / (nu e^2/h): 0.020
QPC tunnelling conductance: 2.5827e-07 S
dI_T/dI_minus, dilute beams: 0.00688
equilibrium tunnelling noise: 7.1316e-32 A^2/Hz
tunnelling noise S_TT: 6.7289e-32 A^2/Hz
thermal cross term: 5.9313e-32 A^2/Hz
injection cross term: 3.6733e-33 A^2/Hz
output correlation S34: -4.3031e-33 A^2/Hz
P in the example: -1.1715
P limit kT << hbar r: -2.0000
P limit kT >> hbar r: -1.1374
P at total current 1 pA: -1.1409
P at total current 10 pA: -1.1715
P at total current 100 pA: -1.3991
P at total current 1000 pA: -1.8572
S34(width)/S34(0), 10.0 ps: 0.7167
S34(width)/S34(0), 1.0 ps: 0.9513
S34(width)/S34(0), 0.1 ps: 0.9929
anyon |J|/w at t=10w: 18.127
anyon |J|/w at t=1000w: 1732.124
fermion |J|/w at t=10w: 12.322
fermion |J|/w at t=1000w: 12.566
fermion forward rate / direct value: 0.9975
fermion backward rate / direct value: 0.0000
fermion |covariance|, f=0.1,0.1, D=0.2: 0.000000
fermion covariance, f=0.1,0, D=0.2: -0.001600
checks complete
```
